# Forces for the dual occupation matrix in an atomic-orbital basis: verification in Python

```python
# Result under test: force with the dual occupation matrix n = (PS+SP)/2,
#   force = -dE0/dR|_P - 1/2 Tr[(WP+PW) dS/dR] + Tr[Q dS/dR]   (sum over spins)
# P: density matrix of one spin, S: overlap matrix, E0: energy without U,
# W: U(1/2 - n) on the Hubbard block and zero elsewhere,
# Q: energy-weighted density matrix C f eps C^T of the full Hamiltonian.
# Model: site M (px, py, with U) and ligands L1, L2 (one s Gaussian each).
# Units: eV, angstrom, eV/angstrom.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit, entr
from scipy import constants

U_VALUE = 4.0
ALPHA_P, BETA_S = 1.2, 0.7            # Gaussian exponents, 1/angstrom^2
LEVELS = np.array([-6.0, -6.0, -12.0, -12.0])
K_HOP = 1.75
ELECTRONS = (3, 2)                    # spin up, spin down
BOND_1, BOND_2, ANGLE = 1.9, 2.1, 120.0
theta = np.radians(ANGLE)
R_REF = np.array([[0.0, 0.0], [BOND_1, 0.0],
                  [BOND_2 * np.cos(theta), BOND_2 * np.sin(theta)]])
SCALE = K_HOP * 0.5 * (LEVELS[:, None] + LEVELS[None, :])
np.fill_diagonal(SCALE, LEVELS)       # H0 = SCALE * S, element by element

EXP_SUM = ALPHA_P + BETA_S
MU_RED = ALPHA_P * BETA_S / EXP_SUM
PREF = (2 * np.sqrt(ALPHA_P) * BETA_S / EXP_SUM
        * (2 * np.sqrt(ALPHA_P * BETA_S) / EXP_SUM) ** 1.5)


def overlap(R):
    S = np.eye(4)
    for lig in (1, 2):
        D = R[lig] - R[0]
        S[:2, lig + 1] = PREF * D * np.exp(-MU_RED * D @ D)
        S[lig + 1, :2] = S[:2, lig + 1]
    D = R[1] - R[2]
    S[2, 3] = S[3, 2] = np.exp(-0.5 * BETA_S * D @ D)
    return S


def overlap_derivative(R, atom, k):
    dS = np.zeros((4, 4))
    for lig in (1, 2):
        D = R[lig] - R[0]
        sign = int(atom == lig) - int(atom == 0)
        col = PREF * np.exp(-MU_RED * D @ D) * (np.eye(2)[k] - 2 * MU_RED * D * D[k])
        dS[:2, lig + 1] = sign * col
        dS[lig + 1, :2] = sign * col
    D = R[1] - R[2]
    sign = int(atom == 1) - int(atom == 2)
    dS[2, 3] = dS[3, 2] = -sign * BETA_S * D[k] * np.exp(-0.5 * BETA_S * D @ D)
    return dS


def dual_occupation(P, S):
    return (0.5 * (P @ S + S @ P))[:2, :2]


def hubbard_energy(P, S, U):
    n = dual_occupation(P, S)
    return 0.5 * U * np.trace(n - n @ n)


def embedded_potential(n, U):
    W = np.zeros((4, 4))
    W[:2, :2] = U * (0.5 * np.eye(2) - n)
    return W


def fill_levels(eps, number, kT):
    if kT == 0:
        return (np.arange(len(eps)) < number).astype(float), 0.0
    mu = brentq(lambda m: expit((m - eps) / kT).sum() - number,
                eps.min() - 30, eps.max() + 30, xtol=1e-14, rtol=1e-15)
    f = expit((mu - eps) / kT)
    return f, (entr(f) + entr(1 - f)).sum()


def solve(R, n_start=None, kT=0.0, U=U_VALUE):
    S = overlap(R)
    H0 = SCALE * S
    n_old = [0.5 * np.eye(2)] * 2 if n_start is None else n_start
    history = []
    for _ in range(5000):
        Ps, Qs, Cs, fs, levels, n_new = [], [], [], [], [], []
        energy = 0.0
        for spin in (0, 1):
            W = embedded_potential(n_old[spin], U)
            eps, C = eigh(H0 + 0.5 * (S @ W + W @ S), S)
            f, entropy = fill_levels(eps, ELECTRONS[spin], kT)
            P = (C * f) @ C.T
            energy += np.sum(P * H0) + hubbard_energy(P, S, U) - kT * entropy
            Ps.append(P)
            Qs.append((C * (f * eps)) @ C.T)
            Cs.append(C)
            fs.append(f)
            levels.append(eps)
            n_new.append(dual_occupation(P, S))
        history.append(energy)
        change = max(np.abs(a - b).max() for a, b in zip(n_new, n_old))
        n_old = n_new
        if change < 2e-13:
            break
    else:
        raise RuntimeError("self-consistency not reached")
    return dict(S=S, H0=H0, P=Ps, Q=Qs, C=Cs, f=fs, eps=levels, n=n_new,
                W=[embedded_potential(n, U) for n in n_new],
                E=energy, history=np.array(history))


def force_terms(R, st, atom, k):
    """explicit E0 term, explicit Hubbard overlap term, energy-weighted term"""
    dS = overlap_derivative(R, atom, k)
    base = hub = weighted = 0.0
    for P, W, Q in zip(st["P"], st["W"], st["Q"]):
        base -= np.sum(P * SCALE * dS)
        hub -= 0.5 * np.sum((W @ P + P @ W) * dS)
        weighted += np.sum(Q * dS)
    return np.array([base, hub, weighted])


def displaced(atom, k, step):
    R = R_REF.copy()
    R[atom, k] += step
    return R


def five_point(func, h=1e-3):
    return (8 * (func(h) - func(-h)) - (func(2 * h) - func(-2 * h))) / (12 * h)


ref = solve(R_REF)
S, H0 = ref["S"], ref["H0"]
coords = [(a, k) for a in range(3) for k in range(2)]

# overlaps and dual occupations from real-space quadrature
axis = np.linspace(-8, 8, 65)
X, Y, Z = (g.ravel() for g in np.meshgrid(axis, axis, axis, indexing="ij"))
volume = (axis[1] - axis[0]) ** 3
gauss_p = ((2 * ALPHA_P / np.pi) ** 0.75 * 2 * np.sqrt(ALPHA_P)
           * np.exp(-ALPHA_P * (X**2 + Y**2 + Z**2)))
basis = [X * gauss_p, Y * gauss_p]
for x0, y0 in R_REF[1:]:
    basis.append((2 * BETA_S / np.pi) ** 0.75
                 * np.exp(-BETA_S * ((X - x0)**2 + (Y - y0)**2 + Z**2)))
chi = np.array(basis).T
S_grid = chi.T @ chi * volume
err_overlap = np.abs(S_grid - S).max()
assert err_overlap < 1e-8
dual = chi @ np.linalg.inv(S_grid)
err_occ = 0.0
for spin in (0, 1):
    psi = chi @ ref["C"][spin]
    on_dual = dual[:, :2].T @ psi * volume
    on_direct = chi[:, :2].T @ psi * volume
    mixed = (on_dual * ref["f"][spin]) @ on_direct.T
    err_occ = max(err_occ, np.abs(0.5 * (mixed + mixed.T) - ref["n"][spin]).max())
assert err_occ < 1e-8

# Hubbard Hamiltonian as the density-matrix derivative of the Hubbard energy
rng = np.random.default_rng(3)
err_ham = 0.0
for spin in (0, 1):
    A = rng.normal(size=(4, 4))
    A = A + A.T
    P, W = ref["P"][spin], ref["W"][spin]
    numeric = five_point(lambda t: hubbard_energy(P + t * A, S, U_VALUE))
    err_ham = max(err_ham, abs(numeric - np.sum(0.5 * (S @ W + W @ S) * A)))
assert err_ham < 1e-8

# explicit derivative at fixed P, orbital response, and complete force
err_explicit = err_response = err_force = 0.0
forces = np.zeros((3, 2))
explicit_all = np.zeros((3, 2))
for a, k in coords:
    terms = force_terms(R_REF, ref, a, k)
    forces[a, k], explicit_all[a, k] = terms.sum(), terms[1]
    fixed = five_point(lambda t: sum(
        hubbard_energy(P, overlap(displaced(a, k, t)), U_VALUE) for P in ref["P"]))
    err_explicit = max(err_explicit, abs(fixed + terms[1]))
    dP = five_point(lambda t: np.array(solve(displaced(a, k, t), ref["n"])["P"]))
    response = sum(np.sum((H0 + 0.5 * (S @ W + W @ S)) * d)
                   for W, d in zip(ref["W"], dP))
    err_response = max(err_response, abs(response + terms[2]))
    slope = five_point(lambda t: solve(displaced(a, k, t), ref["n"])["E"])
    err_force = max(err_force, abs(slope + terms.sum()))
assert err_explicit < 1e-8
assert err_response < 1e-6
assert err_force < 1e-7
assert np.abs(explicit_all).max() > 1e-2
net_force = np.abs(forces.sum(axis=0)).max()
torque = abs(np.sum(R_REF[:, 0] * forces[:, 1] - R_REF[:, 1] * forces[:, 0]))
assert net_force < 1e-8 and torque < 1e-8
assert np.diff(ref["history"]).max() < 1e-11

# Fermi occupations: force from the free energy, and the two forms of Q
KT = 0.5
warm = solve(R_REF, ref["n"], kT=KT)
err_warm = 0.0
for a, k in coords:
    slope = five_point(lambda t: solve(displaced(a, k, t), warm["n"], kT=KT)["E"])
    err_warm = max(err_warm, abs(slope + force_terms(R_REF, warm, a, k).sum()))
assert err_warm < 1e-7
S_inv = np.linalg.inv(S)


def q_errors(st):
    general = projected = 0.0
    for P, W, Q in zip(st["P"], st["W"], st["Q"]):
        F = H0 + 0.5 * (S @ W + W @ S)
        half = S_inv @ F @ P
        general = max(general, np.abs(0.5 * (half + half.T) - Q).max())
        projected = max(projected, np.abs(P @ F @ P - Q).max())
    return general, projected


q_cold, q_warm = q_errors(ref), q_errors(warm)
assert max(q_cold) < 1e-9 and q_warm[0] < 1e-9 and q_warm[1] > 1e-3

# worked example: ligand 1 moves along its bond (x direction)
dS = overlap_derivative(R_REF, 1, 0)
base, hub, weighted = force_terms(R_REF, ref, 1, 0)
total = base + hub + weighted
share_inverse = share_projected = 0.0
for P, W in zip(ref["P"], ref["W"]):
    H_U = 0.5 * (S @ W + W @ S)
    share_inverse += np.sum(S_inv @ H_U @ P * dS)
    share_projected += np.sum(P @ H_U @ P * dS)
plain = solve(R_REF, U=0.0)
force_plain = force_terms(R_REF, plain, 1, 0).sum()
to_nN = constants.e / constants.angstrom * 1e9

print(f"U = {U_VALUE} eV; levels p, s = {LEVELS[0]}, {LEVELS[2]} eV; K = {K_HOP}")
print(f"exponents p, s = {ALPHA_P}, {BETA_S} 1/A^2; electrons up, down = {ELECTRONS}")
print(f"bonds M-L1, M-L2 = {BOND_1}, {BOND_2} A; angle = {ANGLE} deg")
print(f"S(px,L1) = {S[0,2]:.5f}; S(px,L2) = {S[0,3]:.5f}")
print(f"S(py,L2) = {S[1,3]:.5f}; S(L1,L2) = {S[2,3]:.5f}")
print(f"dS(px,L1)/dx = {dS[0,2]:.5f} 1/A; dS(py,L1)/dx = {dS[1,2]:.5f} 1/A")
print(f"dS(L1,L2)/dx = {dS[2,3]:.5f} 1/A")
for spin, name in enumerate(("up", "down")):
    P, W, Q, n = (ref[key][spin] for key in ("P", "W", "Q", "n"))
    print(f"{name}: levels = {np.round(ref['eps'][spin], 4)} eV")
    print(f"{name}: n xx, xy, yy = {n[0,0]:.5f}, {n[0,1]:.5f}, {n[1,1]:.5f}")
    print(f"{name}: eigenvalues of n = {np.round(np.linalg.eigvalsh(n), 5)}")
    print(f"{name}: W xx, xy, yy = {W[0,0]:.5f}, {W[0,1]:.5f}, {W[1,1]:.5f} eV")
    print(f"{name}: P(px,L1), P(py,L1), P(L1,L2) = "
          f"{P[0,2]:.5f}, {P[1,2]:.5f}, {P[2,3]:.5f}")
    print(f"{name}: Q(px,L1), Q(L1,L2) = {Q[0,2]:.5f}, {Q[2,3]:.5f} eV")
    print(f"{name}: explicit Hubbard force = "
          f"{-0.5*np.sum((W@P+P@W)*dS):.5f} eV/A")
print(f"total energy = {ref['E']:.6f} eV; iterations = {len(ref['history'])}")
print("force on L1 along x:")
print(f"  explicit E0 term = {base:.5f} eV/A")
print(f"  explicit Hubbard overlap term = {hub:.5f} eV/A")
print(f"  energy-weighted term = {weighted:.5f} eV/A")
print(f"  total = {total:.5f} eV/A = {total*to_nN:.5f} nN")
print(f"  total without explicit Hubbard term = {total-hub:.5f} eV/A")
print(f"  self-consistent force at U = 0: {force_plain:.5f} eV/A")
print(f"Hubbard share of Q term, inverse-overlap form = {share_inverse:.5f} eV/A")
print(f"Hubbard share of Q term, projected form = {share_projected:.5f} eV/A")
print(f"quadrature error: overlap {err_overlap:.1e}, occupation {err_occ:.1e}")
print(f"error of Hubbard Hamiltonian test = {err_ham:.1e} eV")
print(f"error of explicit derivative at fixed P = {err_explicit:.1e} eV/A")
print(f"error of orbital-response identity = {err_response:.1e} eV/A")
print(f"largest force error, integer occupations = {err_force:.1e} eV/A")
print(f"largest force error, Fermi kT = {KT} eV: {err_warm:.1e} eV/A")
print(f"net force = {net_force:.1e} eV/A; torque = {torque:.1e} eV")
print(f"Fermi case: max |PFP - Q| = {q_warm[1]:.5f} eV")
print(f"Fermi case: spin-up occupations = {np.round(warm['f'][0], 5)}")
print("verified")
```

Printed output:

```
U = 4.0 eV; levels p, s = -6.0, -12.0 eV; K = 1.75
exponents p, s = 1.2, 0.7 1/A^2; electrons up, down = (3, 2)
bonds M-L1, M-L2 = 1.9, 2.1 A; angle = 120.0 deg
S(px,L1) = 0.29458; S(px,L2) = -0.11430
S(py,L2) = 0.19797; S(L1,L2) = 0.01494
dS(px,L1)/dx = -0.33986 1/A; dS(py,L1)/dx = 0.00000 1/A
dS(L1,L2)/dx = -0.03086 1/A
up: levels = [-12.2767 -11.9808  -7.4208  -2.4221] eV
up: n xx, xy, yy = 0.14978, 0.29146, 0.90009
up: eigenvalues of n = [0.04987 1.     ]
up: W xx, xy, yy = 1.40089, -1.16583, -1.60035 eV
up: P(px,L1), P(py,L1), P(L1,L2) = 0.05644, -0.12129, 0.03935
up: Q(px,L1), Q(L1,L2) = -0.96076, -0.35654 eV
up: explicit Hubbard force = 0.07493 eV/A
down: levels = [-12.1638 -11.9731  -3.594   -2.4221] eV
down: n xx, xy, yy = 0.04556, -0.01183, 0.01746
down: eigenvalues of n = [0.01314 0.04988]
down: W xx, xy, yy = 1.81775, 0.04732, 1.93016 eV
down: P(px,L1), P(py,L1), P(L1,L2) = 0.09695, -0.00332, 0.01492
down: Q(px,L1), Q(L1,L2) = -1.16767, -0.26885 eV
down: explicit Hubbard force = 0.05984 eV/A
total energy = -53.804888 eV; iterations = 72
force on L1 along x:
  explicit E0 term = -1.71245 eV/A
  explicit Hubbard overlap term = 0.13477 eV/A
  energy-weighted term = 1.48532 eV/A
  total = -0.09237 eV/A = -0.14799 nN
  total without explicit Hubbard term = -0.22713 eV/A
  self-consistent force at U = 0: -0.45966 eV/A
Hubbard share of Q term, inverse-overlap form = -0.31621 eV/A
Hubbard share of Q term, projected form = -0.02814 eV/A
quadrature error: overlap 8.9e-16, occupation 2.2e-16
error of Hubbard Hamiltonian test = 9.1e-14 eV
error of explicit derivative at fixed P = 1.3e-13 eV/A
error of orbital-response identity = 2.2e-10 eV/A
largest force error, integer occupations = 3.9e-11 eV/A
largest force error, Fermi kT = 0.5 eV: 3.5e-11 eV/A
net force = 2.2e-16 eV/A; torque = 1.7e-12 eV
Fermi case: max |PFP - Q| = 0.04840 eV
Fermi case: spin-up occupations = [1.      1.      0.99294 0.00706]
verified
```
